# Why column scaling does not rescue Cholesky in unorthogonalized LOBPCG: test program

```python
# Gram matrix G = S^T S of unorthogonalized LOBPCG blocks S = [X, W, P].
# X Ritz vectors, R = AX - X Theta, W = T R, P = W C_W + P C_P, D = column norms,
# H = D^-1 G D^-1, u unit roundoff, gamma_k = k u/(1-k u), N rows, n columns.
# Tested: rho <= kappa(G) <= rho kappa(H), rho = (max/min column norm)^2;
# Cholesky succeeds if lam_min(H) > b ~ n(gamma_N + gamma_{n+2}) however large kappa(G);
# power-of-two column scaling just scales the rows of the factor L, exactly; two columns at angle phi give
# kappa >= cot^2(phi/2) for every scaling; three mechanisms that make phi small.
import numpy as np, scipy.linalg as sl, mpmath as mp
from scipy.optimize import minimize
from scipy.constants import physical_constants
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
HA = physical_constants['Hartree energy in eV'][0]
u = 2.0**-53
gam = lambda k: k*u/(1-k*u)
bound = lambda N, n: 1.01*n*(gam(N)+gam(n+2))
unit = lambda S: S/np.linalg.norm(S, axis=0)
gram = lambda S: S.T@S
sv = lambda S: np.linalg.svd(S, compute_uv=False)

def chol(G):
    try:
        return np.linalg.cholesky(G)
    except np.linalg.LinAlgError:
        return None

def loss(S):
    L = chol(gram(S))
    if L is None:
        return np.inf
    Q = sl.solve_triangular(L, S.T, lower=True).T
    return np.linalg.norm(Q.T@Q-np.eye(S.shape[1]), 2)

def analyse(S):
    S = np.ascontiguousarray(S)
    N, n = S.shape
    nrm = np.linalg.norm(S, axis=0)
    sr, su = sv(S), sv(unit(S))
    o = dict(kG=(sr[0]/sr[-1])**2, kH=(su[0]/su[-1])**2, lam=su[-1]**2,
             raw=loss(S), unit=loss(unit(S)), b=bound(N, n))
    rho = (nrm.max()/nrm.min())**2
    if sr[-1] > 1e-12:
        assert rho/1.02 <= o['kG'] <= 1.02*rho*o['kH']
    d = np.ldexp(1.0, -np.round(np.log2(nrm)).astype(int))
    G, G2 = gram(S), gram(S*d)
    assert np.array_equal(G2, G*np.outer(d, d))
    L, L2 = chol(G), chol(G2)
    assert (L is None) == (L2 is None)
    if L is not None:
        assert np.array_equal(L2, L*d[:, None])
    if o['lam'] > o['b']:
        assert np.isfinite(o['raw']) and np.isfinite(o['unit'])
    if o['lam'] > 2*o['b']:
        assert max(o['raw'], o['unit']) <= o['b']/(o['lam']-o['b'])+1e-13
    return o

def step(A, S, m):
    L = np.linalg.cholesky(gram(S))
    M = sl.solve_triangular(L, S.T@(A@S), lower=True)
    M = sl.solve_triangular(L, M.T, lower=True)
    th, Y = np.linalg.eigh((M+M.T)/2)
    C = sl.solve_triangular(L.T, Y[:, :m], lower=False)
    return S@C, S[:, m:]@C[m:], th[:m], C

def ritz(A, B, m):
    Q, Rq = np.linalg.qr(B)
    th, Y = np.linalg.eigh(Q.T@A@Q)
    return Q@Y[:, :m], th[:m], sl.solve_triangular(Rq, Y[:, :m])

def chord(a, c):
    a, c = a/np.linalg.norm(a), c/np.linalg.norm(c)
    return np.linalg.norm(a-np.sign(a@c)*c)

def chain(N, imp):
    A = -np.eye(N, k=1)-np.eye(N, k=-1)
    for i, U in imp:
        A[i, i] = -U
    return A

tag = lambda v: '  FAIL ' if np.isinf(v) else '%7.1e' % v

def check_breakdown(rows):
    deep = [o for o in rows if o['lam'] < 1e-17]
    assert len(deep) >= 5
    for key in ('raw', 'unit'):
        assert any(np.isinf(o[key]) for o in deep)
        assert np.mean([o[key] > 0.1 for o in deep]) >= 0.7
    return len(deep), sum(np.isinf(o['raw']) for o in deep), sum(np.isinf(o['unit']) for o in deep)

rng = np.random.default_rng(1)
print('u = %.3e, 1/u = %.3e, sqrt(u) = %.3e' % (u, 1/u, u**.5))

# A: single vector, T = 1 eV^-1
A = chain(101, [(50, 1.5)])
ev = np.linalg.eigvalsh(A)
assert abs(ev[0]+np.sqrt(1.5**2+4)) < 1e-12
print('A: N=101 t=1 eV U=1.5 eV; lam1,lam2,lamN = %.4f %.4f %.4f eV; b = %.2e'
      % (ev[0], ev[1], ev[-1], bound(101, 3)))
x = 0.05*rng.standard_normal((101, 1)); x[50] += 1; x = unit(x)
w = A@x-x*(x.T@A@x)
xo = x
x, p, th, C = step(A, np.hstack([x, w]), 1)
print(' k |r|/eV kappaG kappaH loss | x_old: d kappaH loss_unit')
old, kmax, first = [], 0, None
for k in range(1, 90):
    w = A@x-x*th
    r = np.linalg.norm(w)
    if r < 1e-12:
        break
    o, o2 = analyse(np.hstack([x, w, p])), analyse(np.hstack([x, w, xo]))
    c = abs((x.T@p).item())/np.linalg.norm(p)
    d = chord(x[:, 0], xo[:, 0])
    if r > 1e-7:
        assert abs(o['kH']/((1+c)/(1-c))-1) < 1e-5
        assert abs(o2['kH']*d*d/(4-d*d)-1) < 1e-4 and abs(o2['lam']/(d*d/2)-1) < 1e-4
    if 1e-10 < r < 1e-5:
        assert o['kH'] < 1.01
    assert o['raw'] < 1e-13
    kmax = max(kmax, o['kG']); old.append(o2)
    if first is None and np.isinf(o2['unit']):
        first = (k, r, d)
    if k % 6 == 1:
        print('%2d %.1e %.1e %.5f %s | %.1e %.1e %s'
              % (k, r, o['kG'], o['kH'], tag(o['raw']), d, o2['kH'], tag(o2['unit'])))
    xn, pn, th, C = step(A, np.hstack([x, w, p]), 1)
    assert abs((xn.T@pn).item()-C[0, 0]*C[2, 0]*(x.T@p).item()-(pn.T@pn).item()) < 1e-13
    xo, x, p = x, xn, pn
assert r < 1e-12 and abs(th[0]-ev[0]) < 1e-12 and kmax > 1e3/u
nd = check_breakdown(old)
print('A: stop k=%d theta=%.10f eV; largest kappaG with Cholesky fine %.1e' % (k, th[0], kmax))
print('A: x_old first exception k=%d |r|=%.1e eV d=%.1e' % first)
print('A: x_old steps with lam<1e-17: %d, exceptions raw %d, unit %d' % nd)

# B: warm start from preconditioned gradient steps, m = 2
Us, sites, sig = [10.0, 9.6, 9.2, 6.0], [6, 15, 24, 33], -12.0
A = chain(40, list(zip(sites, Us)))
lam, V = np.linalg.eigh(A)
assert np.allclose(lam[:4], -np.sqrt(np.array(Us)**2+4), atol=1e-6)
T = np.linalg.inv(A-sig*np.eye(40))
X0 = np.zeros((40, 2))
X0[6, 0] = X0[15, 1] = 1; X0[24] = 0.3; X0[33] = [0.3, -0.3]
F0 = V[:, 2:].T@X0@np.linalg.inv(V[:, :2].T@X0)
q = (lam[2]-sig)/(lam[3]-sig)
a = (lam[3]-lam[:2])*F0[1]/((lam[2]-lam[:2])*F0[0])
da, de = abs(a[0]-a[1]), abs(F0[1, 0]/F0[0, 0]-F0[1, 1]/F0[0, 1])
print('B: N=40 t=1 eV U=10,9.6,9.2,6 eV sigma=%.1f eV b=%.2e' % (sig, bound(40, 4)))
print('B: lam1..5 = %.4f %.4f %.4f %.4f %.4f eV' % tuple(lam[:5]))
print('B: q=%.4f rho1=%.4f rho2=%.4f' % (q, *((lam[:2]-sig)/(lam[2]-sig))))
print('B: F31,F32,F41,F42 = %.4f %.4f %.4f %.4f' % (*F0[0], *F0[1]))
print('B: a1=%.3f a2=%.3f |a1-a2|=%.3f error-angle prefactor=%.3f' % (*a, da, de))
kof = lambda t: np.log(2*t/da**2)/(2*np.log(q))-1
print('B: predicted k for lam_min=b: %.2f, for lam_min=u: %.2f' % (kof(bound(40, 4)), kof(u)))
print(' k |r1|/eV |r2|/eV kappaG lam_min pred loss_raw loss_unit')
X, th, _ = ritz(A, X0, 2)
rows, keep = [], {}
for k in range(37):
    R = A@X-X*th; W = T@R
    S = np.hstack([X, W]); o = analyse(S); rows.append(o); keep[k] = S
    pred = (da*q**(k+1))**2/2
    if k <= 10:
        mu = 1/(lam-sig)
        Fk = (mu[2:, None]/mu[None, :2])**k*F0
        Z = V[:, :2].T@X
        K = V[:, 2:]@(lam[2:, None]*Fk-Fk*lam[None, :2])@Z
        assert np.allclose(R, K-X@(X.T@K), atol=1e-11)
    if 18 <= k <= 22:
        assert abs(o['lam']/pred-1) < 0.01
    if k in (0, 5, 10, 15, 20, 22, 24, 26, 28, 30, 32):
        print('%2d %.1e %.1e %.1e %.3e %.3e %s %s' % (k, *np.linalg.norm(R, axis=0),
              o['kG'], o['lam'], pred, tag(o['raw']), tag(o['unit'])))
    X, th, _ = ritz(A, X-W, 2)
nd = check_breakdown(rows)
fr = [min(k for k, o in enumerate(rows) if np.isinf(o[s])) for s in ('raw', 'unit')]
assert min(fr) >= kof(bound(40, 4))
print('B: first exception raw k=%d, unit k=%d' % tuple(fr))
print('B: steps with lam<1e-17: %d, exceptions raw %d, unit %d' % nd)
amp = max(o['raw']*o['lam']/u for o in rows if 1e-13 < o['lam'] < 1e-6)
assert amp > 0.01
print('B: max loss*lam_min/u = %.2f' % amp)
S = keep[10]
res = minimize(lambda y: 2*np.log(np.linalg.cond(unit(S)*np.exp(y))), np.zeros(4),
               method='Nelder-Mead', options=dict(xatol=1e-8, fatol=1e-10))
dW = chord(S[:, 2], S[:, 3]); cot2 = (4-dW**2)/dW**2
assert np.exp(res.fun) >= cot2*(1-1e-6) and rows[10]['kH'] <= 4*np.exp(res.fun)
print('B: k=10 kappaH=%.4e best scaling=%.4e cot^2=%.4e' % (rows[10]['kH'], np.exp(res.fun), cot2))
mp.mp.dps = 60
S = keep[20]; G = gram(S); L = chol(G)
Sm, Gm, Lm = mp.matrix(S.tolist()), mp.matrix(G.tolist()), mp.matrix(L.tolist())
Gx, B = Sm.T*Sm, Lm*Lm.T
e1 = max(abs(Gx[i, j]-Gm[i, j])/mp.sqrt(Gx[i, i]*Gx[j, j]) for i in range(4) for j in range(4))
e2 = max(abs(B[i, j]-Gm[i, j])/mp.sqrt(Gm[i, i]*Gm[j, j]) for i in range(4) for j in range(4))
assert e1 <= gam(40) and e2 <= gam(6)/(1-gam(6))
print('B: k=20 scaled errors/u: Gram %.2f (<=40), Cholesky %.2f (<=6)' % (float(e1/u), float(e2/u)))
S = unit(keep[16])
Xn, thn, C = ritz(A, S, 2)
P = S[:, 2:]@C[2:]
Rn = A@Xn-Xn*thn
o = analyse(np.hstack([Xn, T@Rn, P]))
dP = chord(P[:, 0], P[:, 1])
assert abs(dP/(de*q**16)-1) < 0.02 and o['lam'] <= dP**2/2*(1+1e-6)
print('B: LOBPCG step at k=16: |r| = %.1e %.1e eV' % tuple(np.linalg.norm(Rn, axis=0)))
print('B: phi_P=%.3e pred %.3e; lam_min[X,W,P]=%.2e <= %.2e' % (dP, de*q**16, o['lam'], dP**2/2))

# C: nitrogen atom, alpha Fock matrix
mol = gto.M(atom='N 0 0 0', basis='cc-pvqz', spin=3, verbose=0)
mf = scf.UHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
assert mf.converged
so, Uo = np.linalg.eigh(mf.get_ovlp()); Low = Uo/np.sqrt(so)@Uo.T
A = Low@mf.get_fock()[0]@Low*HA; A = (A+A.T)/2
isS = np.array([l[2].endswith('s') for l in mol.ao_labels(fmt=False)])
N = A.shape[0]
eps = np.linalg.eigvalsh(A)
core = np.linalg.eigh(Low@mf.get_hcore()@Low)[1][:, :5]
t = 1/(np.diag(A)+550.0); assert t.min() > 0
Znoise = rng.standard_normal((N, 5))

def second(eta):
    X, th, _ = ritz(A, core+eta*Znoise, 5)
    S1 = np.hstack([X, t[:, None]*(A@X-X*th)])
    X, P, th, _ = step(A, S1, 5)
    R = A@X-X*th
    return S1, X, t[:, None]*R, P, th, R

S1, X, W, P, th, R = second(0.0)
o1 = analyse(S1); S = np.hstack([X, W, P]); o = analyse(S)
print('C: UHF/cc-pVQZ E=%.4f eV, N=%d, s functions %d' % (mf.e_tot*HA, N, isS.sum()))
print('C: s/non-s Fock coupling %.1e eV, b=%.2e' % (abs(A[np.ix_(isS, ~isS)]).max(), o['b']))
print('C: step 1 kappaG=%.2e kappaH=%.2e loss=%s' % (o1['kG'], o1['kH'], tag(o1['raw'])))
print('C: step 2 |r| 1s,2s,2p = %.3e %.3e %.3e eV' % tuple(np.linalg.norm(R, axis=0)[:3]))
assert (X[isS, :2]**2).sum() > 2-1e-10
Usv, su, Vt = np.linalg.svd(unit(S), full_matrices=False)
phi = chord(W[:, 0], W[:, 1])
assert phi < 1e-8 and o['lam'] < o['b'] and su[-2]**2 > 1e-9
assert (Vt[-1, 5:7]**2).sum() > 0.999
assert o['raw'] > 0.1 and o['unit'] > 0.1
nr = np.linalg.norm(S, axis=0)
print('C: rho=%.2e, angle(w1s,w2s)=%.1e rad' % ((nr.max()/nr.min())**2, phi))
print('C: lam_min=%.1e next=%.2e loss raw %s unit %s' % (o['lam'], su[-2]**2, tag(o['raw']), tag(o['unit'])))
kT = t.max()/t.min()
cmax = sv(sl.orth(unit(W), rcond=1e-8).T@sl.orth(unit(np.hstack([X, P])), rcond=1e-8))[0]
assert cmax <= (kT-1)/(kT+1)+1e-8
print('C: kappaT=%.3f max cos(W,[X,P])=%.4f <= %.4f' % (kT, cmax, (kT-1)/(kT+1)))
le = [analyse(np.hstack(second(e)[1:4]))['lam'] for e in (1e-7, 1e-8)]
assert abs(le[0]/le[1]/100-1) < 0.02
print('C: lam_min eta=1e-7: %.3e, eta=1e-8: %.3e, ratio %.2f' % (*le, le[0]/le[1]))
Qk = Usv[:, su > 1e-8]
tc = np.linalg.eigvalsh(Qk.T@A@Qk)[:5]
assert Qk.shape[1] == 14 and np.allclose(tc[:2], eps[:2], atol=1e-8) and np.all(tc > eps[:5]-1e-8)
print('C: Ritz before step 2: %.5f %.5f %.5f eV' % tuple(th[:3]))
print('C: SVD cure (%d kept):  %.5f %.5f %.5f eV' % (Qk.shape[1], *tc[:3]))
print('C: full diagonalization %.5f %.5f %.5f eV' % tuple(eps[:3]))
print('C: 1s, 2s in hartree: %.6f %.6f' % tuple(eps[:2]/HA))
print('done: every assertion held')
```

Printed output:

```
u = 1.110e-16, 1/u = 9.007e+15, sqrt(u) = 1.054e-08
A: N=101 t=1 eV U=1.5 eV; lam1,lam2,lamN = -2.5000 -1.9962 1.9964 eV; b = 3.57e-14
 k |r|/eV kappaG kappaH loss | x_old: d kappaH loss_unit
 1 5.8e-01 5.9e+00 3.51949 1.0e-15 | 5.8e-01 1.1e+01 1.0e-15
 7 9.4e-03 1.1e+04 1.14176 8.9e-16 | 1.1e-02 3.1e+04 2.8e-12
13 1.6e-04 4.0e+07 1.00390 4.4e-16 | 1.7e-04 1.4e+08 3.8e-08
19 2.3e-06 2.0e+11 1.00009 7.8e-16 | 2.6e-06 6.1e+11 3.2e-05
25 3.2e-08 9.7e+14 1.00000 7.8e-16 | 3.5e-08 3.2e+15 1.3e-01
31 5.5e-10 3.3e+18 1.00000 2.2e-16 | 6.2e-10 1.0e+19   FAIL 
37 7.4e-12 1.8e+22 1.00017 8.9e-16 | 7.6e-12 6.8e+22   FAIL 
A: stop k=40 theta=-2.5000000000 eV; largest kappaG with Cholesky fine 3.6e+23
A: x_old first exception k=27 |r|=7.6e-09 eV d=9.2e-09
A: x_old steps with lam<1e-17: 12, exceptions raw 10, unit 10
B: N=40 t=1 eV U=10,9.6,9.2,6 eV sigma=-12.0 eV b=2.06e-14
B: lam1..5 = -10.1980 -9.8061 -9.4149 -6.3246 -1.8776 eV
B: q=0.4555 rho1=0.6971 rho2=0.8487
B: F31,F32,F41,F42 = -0.2995 -0.2997 0.2951 -0.2953
B: a1=-4.873 a2=8.768 |a1-a2|=13.641 error-angle prefactor=1.971
B: predicted k for lam_min=b: 21.92, for lam_min=u: 25.24
 k |r1|/eV |r2|/eV kappaG lam_min pred loss_raw loss_unit
 0 1.5e+00 1.9e+00 4.3e+01 2.739e-01 1.930e+01 4.1e-16 7.2e-16
 5 3.8e-02 5.2e-02 4.7e+05 7.656e-03 7.421e-03 1.6e-14 3.5e-15
10 6.3e-03 2.3e-02 3.1e+10 2.877e-06 2.853e-06 1.4e-10 5.5e-11
15 1.0e-03 1.0e-02 2.8e+15 1.099e-09 1.097e-09 1.7e-07 1.6e-07
20 1.7e-04 4.4e-03 2.7e+20 4.217e-13 4.216e-13 1.0e-04 1.2e-04
22 8.4e-05 3.2e-03 2.6e+22 1.815e-14 1.815e-14 7.8e-03 1.3e-04
24 4.1e-05 2.3e-03 2.6e+24 7.812e-16 7.811e-16 4.7e-02 1.2e-01
26 2.0e-05 1.6e-03 2.6e+26 3.362e-17 3.362e-17 8.7e-01 8.0e-01
28 9.6e-06 1.2e-03 2.5e+28 1.448e-18 1.447e-18   FAIL    FAIL 
30 4.7e-06 8.5e-04 2.5e+30 6.258e-20 6.230e-20 1.0e+00   FAIL 
32 2.3e-06 6.1e-04 2.1e+32 3.124e-21 2.682e-21   FAIL  1.0e+00
B: first exception raw k=28, unit k=28
B: steps with lam<1e-17: 10, exceptions raw 5, unit 6
B: max loss*lam_min/u = 3.15
B: k=10 kappaH=6.9523e+05 best scaling=6.9514e+05 cot^2=6.9514e+05
B: k=20 scaled errors/u: Gram 3.72 (<=40), Cholesky 2.00 (<=6)
B: LOBPCG step at k=16: |r| = 6.1e-13 1.9e-11 eV
B: phi_P=6.767e-06 pred 6.765e-06; lam_min[X,W,P]=2.29e-11 <= 2.29e-11
C: UHF/cc-pVQZ E=-1480.4006 eV, N=55, s functions 5
C: s/non-s Fock coupling 1.6e-13 eV, b=1.21e-13
C: step 1 kappaG=2.52e+03 kappaH=1.33e+01 loss=1.0e-15
C: step 2 |r| 1s,2s,2p = 1.083e+00 6.906e+00 2.556e+01 eV
C: rho=2.61e+05, angle(w1s,w2s)=1.7e-13 rad
C: lam_min=3.9e-28 next=3.27e-01 loss raw   FAIL  unit 1.0e+00
C: kappaT=1.486 max cos(W,[X,P])=0.0503 <= 0.1955
C: lam_min eta=1e-7: 4.472e-08, eta=1e-8: 4.472e-10, ratio 100.00
C: Ritz before step 2: -426.41052 -30.63464 -5.37233 eV
C: SVD cure (14 kept):  -426.41314 -31.63285 -14.19640 eV
C: full diagonalization -426.41314 -31.63285 -15.51861 eV
C: 1s, 2s in hartree: -15.670394 -1.162486
done: every assertion held
```
